# Counting growth sites on a periodic four-segment single-step surface: a program that tests the result

```python
# Result under test: on a periodic single-step profile of four segments with
# zero net tilt, where every local minimum fills independently at rate r, the
# stationary time average of the number m of local minima is 4/3.
# Symbols: h = vertex heights in units of the segment rise b; H = 2b = block
# height; r = fillings per minimum per cycle; q = removals per maximum per
# cycle; p = filling probability in one pulse; f = crowding factor.
from itertools import product
import numpy as np
import sympy as sp
from scipy.linalg import expm
from scipy.constants import k as k_B, e as q_e


def ring(L):
    return [((i - 1) % L, (i + 1) % L) for i in range(L)]


def canonical(h):
    return tuple(x - h[0] for x in h)


def extrema(h, nb, sign):
    """Vertices whose neighbours all lie one step above (+1) or below (-1)."""
    return [i for i in range(len(h)) if all(h[j] == h[i] + sign for j in nb[i])]


def chain(start, nb, fill=1.0, remove=0.0, crowd=1.0):
    """Reachable configurations and their transition rates, from height moves."""
    states = [canonical(start)]
    index = {states[0]: 0}
    moves = []
    for a, h in enumerate(states):      # the list grows during the loop
        low = extrema(h, nb, 1)
        rate = fill * (crowd if len(low) > 1 else 1.0)
        jumps = [(i, 2, rate) for i in low]
        if remove > 0:
            jumps += [(i, -2, remove) for i in extrema(h, nb, -1)]
        for i, dh, w in jumps:
            new = list(h)
            new[i] += dh
            new = canonical(new)
            if new not in index:
                index[new] = len(states)
                states.append(new)
            moves.append((a, index[new], w))
    G = np.zeros((len(states), len(states)))
    for a, c, w in moves:
        G[a, c] += w
    return states, G


def generator(G):
    return G - np.diag(G.sum(axis=1))


def stationary(G):
    A = generator(G).T.copy()
    A[-1] = 1.0
    rhs = np.zeros(len(G))
    rhs[-1] = 1.0
    return np.linalg.solve(A, rhs)


def count_minima(states, nb):
    return np.array([len(extrema(h, nb, 1)) for h in states])


# --- enumeration from slopes, against configurations reached by growth
nb4 = ring(4)
slopes = [s for s in product((1, -1), repeat=4) if sum(s) == 0]
profiles = [(0, s[0], s[0] + s[1], s[0] + s[1] + s[2]) for s in slopes]
states, G = chain((0, 1, 0, 1), nb4)
assert len(slopes) == 6 and set(profiles) == set(states)
m = count_minima(states, nb4)
assert sorted(m) == [1, 1, 1, 1, 2, 2]

# --- exact stationary weights
Q_exact = sp.Matrix(6, 6, lambda i, j: int(round(generator(G)[i, j])))
null = Q_exact.T.nullspace()
assert len(null) == 1
weights = null[0] / sum(null[0])
assert all(w == sp.Rational(1, 6) for w in weights)
mean_m = sum(weights[i] * int(m[i]) for i in range(6))
assert mean_m == sp.Rational(4, 3)

# --- relaxation to these weights from every starting configuration
relaxed = expm(20.0 * generator(G))
assert np.allclose(relaxed, 1 / 6, atol=1e-6)

print("Zero-tilt configurations:", len(slopes))
for s, h in zip(slopes, profiles):
    a = states.index(h)
    text = "".join("+" if x > 0 else "-" for x in s)
    print(f"  slopes {text}  heights/b {h}  minima {m[a]}  weight {weights[a]}")
print("Stationary mean number of growth sites:", mean_m)

# --- example parameters (H, T and t_cycle rough, for alumina atomic layer
# deposition; r = 1 is an unsaturated dose, with p = 0.63 in the pulsed rule)
H, r, cycles = 0.3, 1.0, 100            # nm, per cycle, number of cycles
T, t_cycle = 473.0, 10.0                # K, s
E_des, nu = 2.0, 1e13                   # eV, 1/s (assumed)
f = 0.5                                 # assumed crowding factor
v = H * r / 3

# --- simulation: random attempts on all vertices, filled only if a minimum
rng = np.random.default_rng(7)
attempts = 600000
sites = rng.integers(0, 4, attempts).tolist()
waits = rng.exponential(1 / (4 * r), attempts).tolist()
h = [0, 1, 0, 1]
time = area = 0.0
events = event_sum = 0
n_min = 2
for i, dt in zip(sites, waits):
    time += dt
    area += n_min * dt
    if h[i - 1] > h[i] and h[(i + 1) % 4] > h[i]:
        events += 1
        event_sum += n_min
        h[i] += 2
        n_min = sum(h[j - 1] > h[j] < h[(j + 1) % 4] for j in range(4))
sim_time_mean = area / time
sim_event_mean = event_sum / events
sim_v = (sum(h) - 2) / 4 * (H / 2) / time
# tolerances are about four or more standard errors of the finite run
assert abs(sim_time_mean - 4 / 3) < 0.01
assert abs(sim_event_mean - 1.5) < 1e-4
assert abs(sim_v / v - 1) < 0.012
print(f"Simulation, attempts: {attempts}, depositions: {events}")
print(f"Simulation, time average of growth sites: {sim_time_mean:.4f}")
print(f"Simulation, average per deposition event: {sim_event_mean:.4f}")
print(f"Simulation, growth per cycle: {sim_v:.4f} nm")

# --- other ring lengths
for L in (4, 6, 8):
    sL, GL = chain([0, 1] * (L // 2), ring(L))
    mL = stationary(GL) @ count_minima(sL, ring(L))
    assert abs(mL - L**2 / (4 * (L - 1))) < 1e-10
    print(f"Ring L={L}: configurations {len(sL)}, mean sites {mL:.4f}, "
          f"per vertex {mL / L:.4f}")

print(f"Block height H: {H} nm; filling rate r: {r} per cycle")
print(f"Growth per cycle H r/3: {v:.4f} nm")
print(f"Thickness after {cycles} cycles: {v * cycles:.2f} nm")


def report(name, speed):
    print(f"{name}: growth per cycle {speed:.4f} nm, "
          f"change {100 * (speed / v - 1):+.1f} %")


# --- neglected effect: pulsed dosing, only minima present at the start fill
def pulse_mean(p):
    P = np.zeros((6, 6))
    for a, h0 in enumerate(states):
        low = extrema(h0, nb4, 1)
        for choice in product((0, 1), repeat=len(low)):
            new = list(h0)
            prob = 1.0
            for i, c in zip(low, choice):
                new[i] += 2 * c
                prob *= p if c else 1 - p
            P[a, states.index(canonical(new))] += prob
    return stationary(P) @ m


p = 1 - np.exp(-r)
for trial in (0.01, 0.3, p, 0.95):
    assert abs(pulse_mean(trial) - (4 - 2 * trial) / (3 - 2 * trial)) < 1e-9
print(f"Pulse: filling probability {p:.4f}, mean sites {pulse_mean(p):.4f}")
report("Pulsed dosing", H / 4 * p * pulse_mean(p))

# --- neglected effect: crowding of two coexisting minima
for trial in (0.2, f, 1.7):
    sc, Gc = chain((0, 1, 0, 1), nb4, fill=r, crowd=trial)
    wc = stationary(Gc)
    mean_c = wc @ count_minima(sc, nb4)
    speed_c = H / 4 * (wc @ Gc.sum(axis=1))
    assert abs(mean_c - (2 * trial + 2) / (2 * trial + 1)) < 1e-10
    assert abs(speed_c - H * r * trial / (2 * trial + 1)) < 1e-10
    if trial == f:
        print(f"Crowding: factor f {f}, mean sites {mean_c:.4f}")
        report("Crowding", speed_c)

# --- neglected effect: desorption from maxima
for trial in (0.1, 0.4, 2.0):
    sd, Gd = chain((0, 1, 0, 1), nb4, fill=r, remove=trial)
    wd = stationary(Gd)
    up = r * count_minima(sd, nb4)
    down = trial * np.array([len(extrema(x, nb4, -1)) for x in sd])
    assert np.allclose(wd, 1 / 6)
    assert abs(H / 4 * (wd @ (up - down)) - H * (r - trial) / 3) < 1e-10
q = nu * t_cycle * np.exp(-E_des * q_e / (k_B * T))
print(f"Desorption: barrier {E_des} eV, attempts {nu:.0e} 1/s, {T:.0f} K, "
      f"cycle {t_cycle:.0f} s")
print(f"Desorption: q = {q:.2e} per cycle, relative speed loss {q / r:.2e}")

# --- neglected effects: ring length and surface dimension
report("Long-ring limit H r/4", H * r / 4)
n = 4
nb2 = [(((x + 1) % n) * n + y, ((x - 1) % n) * n + y,
        x * n + (y + 1) % n, x * n + (y - 1) % n)
       for x in range(n) for y in range(n)]
s2, G2 = chain([(x + y) % 2 for x in range(n) for y in range(n)], nb2)
w2 = stationary(G2)
assert w2.min() > 0 and np.abs(w2 @ generator(G2)).max() < 1e-12
density2 = w2 @ count_minima(s2, nb2) / n**2
print(f"4x4 surface: configurations {len(s2)}, sites per vertex {density2:.4f}")
report("4x4 surface", H * r * density2)

print("verified")
```

Output:

```
Zero-tilt configurations: 6
  slopes ++--  heights/b (0, 1, 2, 1)  minima 1  weight 1/6
  slopes +-+-  heights/b (0, 1, 0, 1)  minima 2  weight 1/6
  slopes +--+  heights/b (0, 1, 0, -1)  minima 1  weight 1/6
  slopes -++-  heights/b (0, -1, 0, 1)  minima 1  weight 1/6
  slopes -+-+  heights/b (0, -1, 0, -1)  minima 2  weight 1/6
  slopes --++  heights/b (0, -1, -2, -1)  minima 1  weight 1/6
Stationary mean number of growth sites: 4/3
Simulation, attempts: 600000, depositions: 200279
Simulation, time average of growth sites: 1.3325
Simulation, average per deposition event: 1.5000
Simulation, growth per cycle: 0.1002 nm
Ring L=4: configurations 6, mean sites 1.3333, per vertex 0.3333
Ring L=6: configurations 20, mean sites 1.8000, per vertex 0.3000
Ring L=8: configurations 70, mean sites 2.2857, per vertex 0.2857
Block height H: 0.3 nm; filling rate r: 1.0 per cycle
Growth per cycle H r/3: 0.1000 nm
Thickness after 100 cycles: 10.00 nm
Pulse: filling probability 0.6321, mean sites 1.5761
Pulsed dosing: growth per cycle 0.0747 nm, change -25.3 %
Crowding: factor f 0.5, mean sites 1.5000
Crowding: growth per cycle 0.0750 nm, change -25.0 %
Desorption: barrier 2.0 eV, attempts 1e+13 1/s, 473 K, cycle 10 s
Desorption: q = 4.90e-08 per cycle, relative speed loss 4.90e-08
Long-ring limit H r/4: growth per cycle 0.0750 nm, change -25.0 %
4x4 surface: configurations 990, sites per vertex 0.2114
4x4 surface: growth per cycle 0.0634 nm, change -36.6 %
verified
```
